# Quantum defect method for the band bottom of sodium: verification in Python

```python
# RESULT UNDER TEST: the k=0 band bottom E0 of sodium in a spherical cell follows
# from atomic s levels through the quantum defect mu(E). Outside the core
#   u(r) = r R(r) ~ sin(pi(nu+mu)) f(r) + sin(pi mu) w(r),   E = -1/(2 nu^2),
# f: regular Coulomb solution, w: decaying one; E0 is fixed by R'(r_s) = 0.
# Reference: direct diagonalization of the frozen-core Hartree-Fock operator in
# the cell. Internal units: hartree and bohr. Z: nuclear charge, r_s: cell radius.
from types import SimpleNamespace
import numpy as np
import mpmath as mp
from numpy.polynomial import legendre
from scipy.linalg import eigh
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import physical_constants
from pyscf import gto, scf, dft

EV = physical_constants['Hartree energy in eV'][0]
BOHR_NM = physical_constants['Bohr radius'][0] * 1e9
Z = 11
RS = 3.93


# ---------- radial finite elements with Gauss-Lobatto nodes ----------
def mesh(edges, order):
    coef = np.zeros(order + 1)
    coef[-1] = 1
    x = np.concatenate(([-1.0], np.sort(legendre.legroots(legendre.legder(coef)).real), [1.0]))
    leg = legendre.legval(x, coef)
    wt = 2 / (order * (order + 1) * leg**2)
    diff = x[:, None] - x[None, :] + np.eye(order + 1)
    D = leg[:, None] / leg[None, :] / diff
    np.fill_diagonal(D, 0)
    D[0, 0] = -order * (order + 1) / 4
    D[-1, -1] = order * (order + 1) / 4
    n = order * (len(edges) - 1) + 1
    r, w, S = np.zeros(n), np.zeros(n), np.zeros((n, n))
    for e in range(len(edges) - 1):
        half = (edges[e + 1] - edges[e]) / 2
        part = slice(e * order, (e + 1) * order + 1)
        r[part] = edges[e] + half * (x + 1)
        w[part] += half * wt
        S[part, part] += D.T @ (wt[:, None] * D) / half
    return r, w, S


def ion_core(r_s, order, far):
    """Self-consistent Hartree-Fock Na+ core and frozen Fock operator for s waves."""
    edges = np.array([0, 0.15, 0.5, 1.1, 2.0, 3.0, r_s, 7, 12, 20, 32, 50, 75, 110] + far)
    r, w, S = mesh(edges, order)
    r, w, S = r[1:-1], w[1:-1], S[1:-1, 1:-1]
    sw = np.sqrt(w)
    ww = np.outer(sw, sw)
    T = S / ww

    def coulomb_kernel(k):  # r_<^k / r_>^(k+1) from the radial Poisson equation
        inv = np.linalg.inv(T + np.diag(k * (k + 1) / r**2))
        return ((2 * k + 1) * inv / (np.outer(r, r) * ww)
                + np.outer(r**k, r**k) / edges[-1]**(2 * k + 1))

    G0, G1, G2 = (coulomb_kernel(k) for k in range(3))
    hs = T / 2 - np.diag(Z / r)
    hp = hs + np.diag(1 / r**2)
    Fs, Fp, old, converged = hs.copy(), hp.copy(), np.zeros(3), False
    for _ in range(120):
        es, cs = eigh(Fs, subset_by_index=[0, 1])
        ep, cp = eigh(Fp, subset_by_index=[0, 0])
        P1, P2, Pp = cs[:, 0] / sw, cs[:, 1] / sw, cp[:, 0] / sw
        J = G0 @ (w * (2 * P1**2 + 2 * P2**2 + 6 * Pp**2))
        ss = np.outer(P1, P1) + np.outer(P2, P2)
        pp = np.outer(Pp, Pp)
        Ks = ss * G0 + pp * G1
        Kp = ss * G1 / 3 + pp * G0 + 0.4 * pp * G2
        Fs = 0.5 * Fs + 0.5 * (hs + np.diag(J) - ww * Ks)
        Fp = 0.5 * Fp + 0.5 * (hp + np.diag(J) - ww * Kp)
        new = np.array([es[0], es[1], ep[0]])
        if np.max(abs(new - old)) < 1e-8:
            converged = True
            break
        old = new
    assert converged
    return SimpleNamespace(r=r, Fs=Fs, J=J, Ks=Ks, eps=new, edges=edges, order=order, r_s=r_s)


def atom_levels(core, extra=lambda r: 0 * r):
    return eigh(core.Fs + np.diag(extra(core.r)), eigvals_only=True)[2:6]


def cell_state(core, extra=lambda r: 0 * r):
    """Third s state (after 1s, 2s) in the cell with R'(r_s)=0; returns E, r, u."""
    r, w, S = mesh(core.edges[:7], core.order)
    r, w, S = r[1:], w[1:], S[1:, 1:]
    n = len(r)
    ww = np.sqrt(np.outer(w, w))
    H = S / (2 * ww) + np.diag(-Z / r + core.J[:n] + extra(r)) - ww * core.Ks[:n, :n]
    H[-1, -1] -= 1 / (2 * core.r_s * w[-1])   # surface term of u' = u/r_s
    e, c = eigh(H)
    return e[2], r, c[:, 2] / np.sqrt(w)


# ---------- Coulomb functions ----------
def f_reg(nu, r):
    return nu / 2 * mp.whitm(nu, 0.5, 2 * r / nu)


def w_dec(nu, r):
    return nu / (2 * mp.gamma(1 + nu)) * mp.whitw(nu, 0.5, 2 * r / nu)


def g_from_w(nu, r):
    return (w_dec(nu, r) + mp.cos(mp.pi * nu) * f_reg(nu, r)) / mp.sin(mp.pi * nu)


def g_series(nu, r):
    z = 2 * r / nu
    total = mp.mpf(0)
    for k in range(60):
        c = mp.rf(1 - nu, k) / (mp.rf(2, k) * mp.factorial(k)) * z**k
        total += c * (mp.log(z) + mp.psi(0, nu - k) - mp.psi(0, 1 + k) - mp.psi(0, 2 + k))
    return mp.exp(-r / nu) / (2 * mp.pi) * (1 - 2 * r * total)


def slopes(E, r_s):
    nu = 1 / np.sqrt(-2 * E)
    return (nu, float(mp.diff(lambda r: f_reg(nu, r) / r, r_s)),
            float(mp.diff(lambda r: w_dec(nu, r) / r, r_s)))


def band_bottom(mu_of_E, r_s, E_top):
    def slope(E):
        nu, df, dw = slopes(E, r_s)
        mu = mu_of_E(E)
        return np.sin(np.pi * (nu + mu)) * df + np.sin(np.pi * mu) * dw
    return brentq(slope, -0.48, E_top, xtol=1e-11)


def defect_needed(E, r_s):
    """Defect that gives zero slope at r_s for a given energy."""
    nu, df, dw = slopes(E, r_s)
    t = -np.sin(np.pi * nu) * df / (np.cos(np.pi * nu) * df + dw)
    return 1 + (np.arctan(t) / np.pi) % 1


for nu_t, r_t in ((1.3, 2.0), (2.4, 3.93)):
    nu_t, r_t = mp.mpf(nu_t), mp.mpf(r_t)
    assert abs(g_series(nu_t, r_t) - g_from_w(nu_t, r_t)) < 1e-9
    wron = (f_reg(nu_t, r_t) * mp.diff(lambda r: g_from_w(nu_t, r), r_t)
            - g_from_w(nu_t, r_t) * mp.diff(lambda r: f_reg(nu_t, r), r_t))
    assert abs(wron + 1 / (2 * mp.pi)) < 1e-8
    for fun in (f_reg, w_dec):
        second = mp.diff(lambda r: fun(nu_t, r), r_t, 2)
        assert abs(second + (2 / r_t - 1 / nu_t**2) * fun(nu_t, r_t)) < 1e-6
E_t = -1 / (2 * 8.0**2)
h_t = float(mp.psi(0, 8) + mp.mpf(1) / 16 - mp.log(8))
assert abs(h_t - (E_t / 6 + E_t**2 / 30)) < 1e-7

# ---------- atomic input and direct cell reference ----------
core = ion_core(RS, 12, [160])
fine = ion_core(RS, 16, [160, 230])
wide = ion_core(5.0, 12, [160])
E_atom = atom_levels(core)
E_fine = atom_levels(fine)
nu_atom = 1 / np.sqrt(-2 * E_atom)
mu_atom = np.arange(3, 7) - nu_atom
E_cell, r_cell, u_cell = cell_state(core)
E_cell_fine = cell_state(fine)[0]
E_cell_wide = cell_state(wide)[0]
assert abs(E_fine[0] - E_atom[0]) * EV < 1e-3
assert abs(E_cell_fine - E_cell) * EV < 1e-3


# ---------- quantum defect method ----------
def defect_curve(count):
    poly = np.polyfit(E_atom[:count], mu_atom[:count], count - 1)
    return lambda E: np.polyval(poly, E)


bottom = {m: band_bottom(defect_curve(m), RS, E_atom[0]) for m in (1, 2, 3, 4)}
mu_fit = defect_curve(3)
E0 = bottom[3]
E0_wide = band_bottom(mu_fit, 5.0, E_atom[0])
E0_dilated = band_bottom(mu_fit, 1.01 * RS, E_atom[0])
mu_direct = defect_needed(E_cell, RS)
assert abs(E0 - E_cell) * EV < 0.05
assert abs(E0_wide - E_cell_wide) * EV < 0.05
assert abs(mu_fit(E_cell) - mu_direct) < 0.01
assert E0 < E0_wide < E_atom[0]

nu0, mu0 = 1 / np.sqrt(-2 * E0), mu_fit(E0)


def R_coulomb(r):
    return float(np.sin(np.pi * (nu0 + mu0)) * f_reg(nu0, r)
                 + np.sin(np.pi * mu0) * w_dec(nu0, r)) / r


R_cell = u_cell / r_cell
i2, i3 = 4 * core.order - 1, 5 * core.order - 1
assert abs(r_cell[i2] - 2) < 1e-10 and abs(r_cell[i3] - 3) < 1e-10
shape_q = [R_coulomb(x) / R_coulomb(RS) for x in (2.0, 3.0)]
shape_d = [R_cell[i] / R_cell[-1] for i in (i2, i3)]
assert abs(shape_q[1] - shape_d[1]) < 0.01
surface_ratio = RS * u_cell[-1]**2 / 3   # density at r_s over cell mean

# ---------- Gaussian-basis check of the core, and its polarizability ----------
basis = ([[0, [0.12 * 2.0**k, 1.0]] for k in range(20)]
         + [[1, [0.08 * 2.0**k, 1.0]] for k in range(14)]
         + [[2, [0.12 * 2.2**k, 1.0]] for k in range(7)])
mol = gto.M(atom='Na 0 0 0', basis={'Na': basis}, charge=1, spin=0, verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
energy_free = mf.kernel()
assert mf.converged
gauss_eps = mf.mo_energy[[0, 1, 2]]
core_difference = np.max(abs(gauss_eps - core.eps))
assert core_difference < 2e-3   # finite Gaussian basis
field = 0.01
z_matrix = mol.intor('int1e_r')[2]
h_field = mf.get_hcore() + field * z_matrix
mf_field = scf.RHF(mol)
mf_field.conv_tol = 1e-11
mf_field.get_hcore = lambda *args: h_field
energy_field = mf_field.kernel(dm0=mf.make_rdm1())
assert mf_field.converged
alpha = -np.einsum('ij,ji', mf_field.make_rdm1(), z_matrix) / field
alpha_energy = -2 * (energy_field - energy_free) / field**2
assert abs(alpha / alpha_energy - 1) < 0.01

polar = {}
for cut in (1.5, 2.0):
    def v_pol(r, cut=cut):
        return alpha / (2 * r**4) * np.expm1(-(r / cut)**6)
    polar[cut] = (atom_levels(core, v_pol)[0] - E_atom[0],
                  cell_state(core, v_pol)[0] - E_cell)

# ---------- energies per electron outside the one-electron cell problem ----------
kF = (9 * np.pi / 4)**(1 / 3) / RS
kinetic = 0.3 * kF**2
assert abs(kinetic - quad(lambda k: 3 * k**2 / kF**3 * k**2 / 2, 0, kF)[0]) < 1e-10
hartree = 0.6 / RS
assert abs(hartree - quad(lambda r: (r / RS)**3 * 3 * r / RS**3, 0, RS)[0]) < 1e-10
density = np.full(2, 3 / (4 * np.pi * RS**3))
exchange = -3 * kF / (4 * np.pi)
assert abs(exchange - dft.libxc.eval_xc('LDA_X', density)[0][0]) < 1e-6
correlation = dft.libxc.eval_xc('LDA_C_PW', density)[0][0]
lattice = RS * (8 * np.pi / 3)**(1 / 3)
balance = E_atom[0] - E0 - kinetic

print(f"cell radius r_s = {RS:.2f} bohr = {RS * BOHR_NM:.4f} nm")
print(f"bcc lattice parameter = {lattice * BOHR_NM:.4f} nm")
for name, e in zip(('1s', '2s', '2p'), core.eps):
    print(f"Na+ core orbital energy {name} = {e * EV:.2f} eV")
print(f"largest core difference from Gaussian basis = {core_difference * EV:.4f} eV")
for n, e, v, m in zip(range(3, 7), E_atom, nu_atom, mu_atom):
    print(f"atom {n}s: E = {e * EV:.4f} eV, nu = {v:.5f}, mu = {m:.5f}")
print(f"E0, constant defect of 3s = {bottom[1] * EV:.4f} eV")
print(f"E0, linear defect (3s,4s) = {bottom[2] * EV:.4f} eV")
print(f"E0, quadratic defect (3s-5s) = {E0 * EV:.4f} eV = {E0:.5f} hartree")
print(f"E0, cubic defect (3s-6s) = {bottom[4] * EV:.4f} eV")
print(f"E0, direct cell diagonalization = {E_cell * EV:.4f} eV")
print(f"quantum defect method minus direct = {(E0 - E_cell) * EV:.4f} eV")
print(f"at E0: nu = {nu0:.5f}, extrapolated mu = {mu0:.5f}")
print(f"at direct E0: mu extrapolated {mu_fit(E_cell):.5f}, needed {mu_direct:.5f}")
print(f"coefficient of f, sin(pi(nu+mu)) = {np.sin(np.pi * (nu0 + mu0)):.5f}")
print(f"coefficient of w, sin(pi mu) = {np.sin(np.pi * mu0):.5f}")
df0, dw0 = slopes(E0, RS)[1:]
print(f"slopes at r_s: (f/r)' = {df0:.6f}, (w/r)' = {dw0:.6f} (atomic units)")
print(f"band bottom minus atomic 3s = {(E0 - E_atom[0]) * EV:.4f} eV")
for x, a, b in zip((2, 3), shape_q, shape_d):
    print(f"R({x} bohr)/R(r_s): Coulomb {a:.4f}, direct {b:.4f}")
print(f"density at r_s over cell mean (direct) = {surface_ratio:.4f}")
print(f"r_s = 5 bohr: E0 = {E0_wide * EV:.4f} eV, direct {E_cell_wide * EV:.4f} eV")
print(f"mesh and box shift of 3s = {(E_fine[0] - E_atom[0]) * EV:.1e} eV")
print(f"mesh and box shift of direct E0 = {(E_cell_fine - E_cell) * EV:.1e} eV")
print(f"free-electron mean kinetic energy = {kinetic * EV:.3f} eV")
print(f"3s minus (E0 + mean kinetic energy) = {balance * EV:.3f} eV")
print(f"kinetic change for 10 % heavier mass = {kinetic * (1 / 1.1 - 1) * EV:.3f} eV")
print(f"neglected Hartree energy per electron = {hartree * EV:.3f} eV")
print(f"neglected exchange per electron = {exchange * EV:.3f} eV")
print(f"neglected correlation per electron (PW92) = {correlation * EV:.3f} eV")
print(f"sum of these three = {(hartree + exchange + correlation) * EV:.3f} eV")
print(f"Na+ polarizability (Hartree-Fock) = {alpha:.3f} bohr^3")
for cut, (da, dc) in polar.items():
    print(f"core polarization, cutoff {cut} bohr: 3s {da * EV:.3f} eV, E0 {dc * EV:.3f} eV")
print(f"E0 change for 1 % larger r_s = {(E0_dilated - E0) * EV:.4f} eV")
print("all good")
```

Output:

```
cell radius r_s = 3.93 bohr = 0.2080 nm
bcc lattice parameter = 0.4224 nm
Na+ core orbital energy 1s = -1109.13 eV
Na+ core orbital energy 2s = -83.64 eV
Na+ core orbital energy 2p = -48.90 eV
largest core difference from Gaussian basis = 0.0039 eV
atom 3s: E = -4.9471 eV, nu = 1.65839, mu = 1.34161
atom 4s: E = -1.9077 eV, nu = 2.67058, mu = 1.32942
atom 5s: E = -1.0079 eV, nu = 3.67416, mu = 1.32584
atom 6s: E = -0.6223 eV, nu = 4.67569, mu = 1.32431
E0, constant defect of 3s = -7.9173 eV
E0, linear defect (3s,4s) = -8.0228 eV
E0, quadratic defect (3s-5s) = -8.0244 eV = -0.29489 hartree
E0, cubic defect (3s-6s) = -8.0244 eV
E0, direct cell diagonalization = -8.0193 eV
quantum defect method minus direct = -0.0051 eV
at E0: nu = 1.30213, extrapolated mu = 1.35414
at direct E0: mu extrapolated 1.35412, needed 1.35354
coefficient of f, sin(pi(nu+mu)) = 0.88189
coefficient of w, sin(pi mu) = -0.89684
slopes at r_s: (f/r)' = -0.046026, (w/r)' = -0.045259 (atomic units)
band bottom minus atomic 3s = -3.0774 eV
R(2 bohr)/R(r_s): Coulomb 0.9411, direct 0.9297
R(3 bohr)/R(r_s): Coulomb 1.0195, direct 1.0187
density at r_s over cell mean (direct) = 1.0485
r_s = 5 bohr: E0 = -7.0474 eV, direct -7.0471 eV
mesh and box shift of 3s = 4.7e-11 eV
mesh and box shift of direct E0 = 5.4e-11 eV
free-electron mean kinetic energy = 1.947 eV
3s minus (E0 + mean kinetic energy) = 1.131 eV
kinetic change for 10 % heavier mass = -0.177 eV
neglected Hartree energy per electron = 4.154 eV
neglected exchange per electron = -3.172 eV
neglected correlation per electron (PW92) = -0.875 eV
sum of these three = 0.107 eV
Na+ polarizability (Hartree-Fock) = 0.945 bohr^3
core polarization, cutoff 1.5 bohr: 3s -0.169 eV, E0 -0.248 eV
core polarization, cutoff 2.0 bohr: 3s -0.120 eV, E0 -0.185 eV
E0 change for 1 % larger r_s = 0.0349 eV
all good
```
